# Enumerating Auger Quadruples on a Periodic Brillouin-Zone Mesh

## 1. Two equal couplings that come out unequal

In a pseudopotential model of silicon, take one electron from the valley on the $+z$ axis and one from the valley on the $+y$ axis. Let one fill a hole at $\Gamma$ while the other is excited. The direct Coulomb coupling, summed over a few bands as defined in Section 5, is $0.00213$ eV nm³. Replacing the $+y$ valley by the $-y$ valley gives $0.00213$ eV nm³ again, as symmetry requires: the reflection $y\to-y$, combined with a fractional translation, maps the crystal onto itself. If the reciprocal-lattice shift produced by folding the final wavevector is discarded, the second value stays the same and the first falls to $0.00141$ eV nm³. Its square, which enters a rate, falls to $(1.41/2.13)^2=0.44$ of the correct value.

Both calculations use a correct list of mesh points. The difference lies in an integer vector that the list must carry along.

## 2. Folding the fourth wavevector

In the electron-electron-hole process, electrons in conduction states 1 and 2 go over to a valence state 3 and a higher conduction state 4. Here $\mathbf k_3$ and $E_3$ belong to the valence *electron* state being filled; the hole carries $-\mathbf k_3$. In a perfect crystal, without phonons, crystal momentum is conserved up to a reciprocal-lattice vector:

$$\mathbf k_1+\mathbf k_2=\mathbf k_3+\mathbf k_4+\mathbf G. \tag{1}$$

Let $\mathbf b_j$ be the primitive reciprocal vectors and let the mesh be

$$\mathbf k=\sum_{j=1}^{3}\frac{n_j+s_j}{N_j}\,\mathbf b_j,\qquad n_j=l_j,\,l_j+1,\dots,l_j+N_j-1. \tag{2}$$

The integers $l_j$ choose the cell of representatives, and $\mathbf s$ is an offset common to all states. There are $N_t=N_1N_2N_3$ points.

The combination $\mathbf k_1+\mathbf k_2-\mathbf k_3$ has offset $s_j+s_j-s_j=s_j$. It therefore lies on the same mesh, extended periodically, for any $\mathbf s$. On each axis define

$$m=n_1+n_2-n_3,\qquad g=\left\lfloor\frac{m-l}{N}\right\rfloor,\qquad n_4=m-gN. \tag{3}$$

The floor gives $0\le m-l-gN\le N-1$, so $l\le n_4\le l+N-1$: the result is a listed mesh point. Dividing $n_1+n_2-n_3=n_4+gN$ by $N$ and restoring the offsets gives (1) with $\mathbf G=\sum_j g_j\mathbf b_j$. Division with remainder has one quotient and one remainder, so there is one $\mathbf k_4$ and one $\mathbf G$ for each ordered triple. The number of ordered wavevector quadruples is thus

$$\mathcal N=N_t^3, \tag{4}$$

before bands, spins, occupations or energy are considered.

If the valence mesh has a different offset $\mathbf t$, then $\mathbf k_4$ has offset $2\mathbf s-\mathbf t$. It lies on the electron mesh only when every $s_j-t_j$ is an integer. Otherwise state 4 needs a mesh of its own.

The hole-hole-electron process needs no new formula. Now state 1 is the conduction electron, states 3 and 4 are the two holes being filled, and state 2 is a deeper valence electron. The three active states are 1, 3 and 4, so one folds $n_3+n_4-n_1=n_2+g'N$. Comparison with (1) gives $\mathbf G=-\sum_jg'_j\mathbf b_j$.

## 3. Counting the shifts

Write $n_i=l+p_i$ with $0\le p_i\le N-1$. Then $m-l=p_1+p_2-p_3$, from which $l$ has dropped out. This number runs from $-(N-1)$ to $2N-2$, so $g$ can be $-1$, $0$ or $1$.

For $g=-1$ we need $p_1+p_2<p_3$. At fixed $p_3=t$, a sum $p_1+p_2=u$ can be formed in $u+1$ ways, and $u$ runs from 0 to $t-1$. This gives $t(t+1)/2$ pairs, and hence

$$\mathcal N_{-}=\sum_{t=0}^{N-1}\frac{t(t+1)}2=\frac{N(N^2-1)}6. \tag{5}$$

For $g=+1$ we need $p_1+p_2-p_3\ge N$. Put $r_1=N-1-p_1$ and $r_2=N-1-p_2$. The condition becomes $r_1+r_2+p_3\le N-2$. Three non-negative integers with sum $u$ can be chosen in $(u+1)(u+2)/2$ ways. Summing from $u=0$ to $N-2$, with $t=u+1$, reproduces the sum in (5), so $\mathcal N_+=\mathcal N_-$. The remainder is

$$\mathcal N_0=N^3-\frac{N(N^2-1)}3=\frac{2N^3+N}3. \tag{6}$$

The axes are independent, so the number of quadruples with $\mathbf G=0$ is the product of (6) over the axes. For a cubic mesh division $N$ its fraction is

$$\left(\frac23+\frac1{3N^2}\right)^3=\frac8{27}\left(1+\frac1{2N^2}\right)^3\simeq\frac8{27}\left(1+\frac3{2N^2}\right). \tag{7}$$

At $N=12$ the fraction is $0.2994$ against the dense-mesh limit $0.2963$. The relative excess of 1.0 % agrees with $3/(2\cdot144)$.

If interchange of 1 and 2 is not counted separately, $N_t(N_t+1)/2$ initial pairs remain, and there are $N_t^2(N_t+1)/2$ quadruples. The pairs with $\mathbf k_1=\mathbf k_2$ stay in the list because electrons of opposite spin can share a wavevector and band. States 3 and 4 are distinguished by their bands and are not interchanged.

## 4. Brute-force verification and rounding

An independent search must not use the remainder operation in (3). With direct lattice vectors $\mathbf a_j$ satisfying $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$, a vector $\mathbf D$ is reciprocal precisely when

$$e^{i\mathbf D\cdot\mathbf a_j}=1,\quad j=1,2,3,\qquad \mathbf D=\mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4. \tag{8}$$

All $N_t^4$ candidates were examined in this way on three meshes, two of them with offsets:

- $3\times3\times3$: of $531441$ candidates, $19683=27^3$ satisfy (8), and $6859=19^3$ have $\mathbf G=0$.
- $2\times3\times4$: of $331776$ candidates, $13824=24^3$ satisfy (8), and $5016=6\cdot19\cdot44$ have $\mathbf G=0$.
- $5\times3\times2$: of $810000$ candidates, $27000=30^3$ satisfy (8), and $9690=85\cdot19\cdot6$ have $\mathbf G=0$.

The tests compared the entire lists, including each $\mathbf G$, as well as the totals.

The decision in (8) is numerically safe. For a wrong candidate, at least one phase is $e^{2\pi iq/N}$ with $q$ not divisible by $N$, and its distance from 1 is at least $2\sin(\pi/N)$. For $N=12$ this is $0.52$, while rounding errors in double precision are of order $10^{-15}$. The threshold used, $10^{-7}$, lies far from both.

The folding itself should be done with integers. Suppose a floating-point coordinate that should be zero is stored as $-10^{-16}$, in a cell starting at zero. Its floor is $-1$, and the folded coordinate is close to 1. If the point is then identified with index 0 while $g=-1$ is kept, $\mathbf k_4$ and $\mathbf G$ no longer satisfy (1).

## 5. Why the shift must be stored

Let $V$ be the crystal volume, and expand each Bloch state as

$$\psi_i(\mathbf r)=V^{-1/2}\sum_{\mathbf G'}c_i(\mathbf G')e^{i(\mathbf k_i+\mathbf G')\cdot\mathbf r}. \tag{9}$$

The direct matrix element is

$$M=\iint\psi_3^*(\mathbf r)\psi_4^*(\mathbf r')\,v(\mathbf r-\mathbf r')\,\psi_1(\mathbf r)\psi_2(\mathbf r')\,d\mathbf r\,d\mathbf r'. \tag{10}$$

Collecting equal plane waves in $\psi_3^*\psi_1$ and $\psi_4^*\psi_2$ defines

$$A(\mathbf L)=\sum_{\mathbf G'}c_3^*(\mathbf G')c_1(\mathbf G'+\mathbf L),\qquad B(\mathbf L')=\sum_{\mathbf G'}c_4^*(\mathbf G')c_2(\mathbf G'+\mathbf L'). \tag{11}$$

The two products then contain wavevectors $\mathbf Q=\mathbf k_1-\mathbf k_3+\mathbf L$ and $\mathbf Q'=\mathbf k_2-\mathbf k_4+\mathbf L'$, with a prefactor $1/V$ each. Substituting $\mathbf r=\mathbf r'+\mathbf x$ separates the double integral. The integral over $\mathbf x$ gives the Fourier transform $v(\mathbf Q)$ of the even interaction. The integral over $\mathbf r'$ gives $V$ if $\mathbf Q+\mathbf Q'=0$ and zero otherwise. By (1), $\mathbf Q+\mathbf Q'=\mathbf G+\mathbf L+\mathbf L'$, so $\mathbf L'=-\mathbf G-\mathbf L$ and

$$VM=\sum_{\mathbf L}v(\mathbf k_1-\mathbf k_3+\mathbf L)\,A(\mathbf L)\,B(-\mathbf G-\mathbf L). \tag{12}$$

Using $B(-\mathbf L)$ instead pairs two charge waves whose wavevectors differ from opposite values by $\mathbf G$. Their interaction integral is zero, so the terms being added do not belong to (10).

Equation (12) was tested against direct quadrature of (10) on $3\times3\times3$ cells, with random coefficients and a smooth periodic Gaussian interaction. In units of $10^{-3}$, the quadrature gives $1.286-2.945i$, and (12) gives the same digits. Dropping $\mathbf G$ gives $0.997+3.507i$. The error has modulus $6.46$ against a correct modulus of $3.21$, a relative error of about 200 %.

The quadrature error is negligible for a definite reason. There are 12 samples per cell and axis, and frequencies do not exceed $f=2+2/3$ cycles per cell. The nearest alias is at $12-f=9.33$. With Gaussian width $\sigma=0.2$ cell, the transform varies as $e^{-2\pi^2\sigma^2f^2}$, so the alias is smaller than the true component by about $e^{-63}$.

**The label is a convention.** Replace the representative $\mathbf k_4$ by $\mathbf k_4+\mathbf K$, with $\mathbf K$ reciprocal. Then $\mathbf G$ becomes $\mathbf G-\mathbf K$. The same physical state has coefficients $c_4(\mathbf G'+\mathbf K)$, up to a common phase, so $B(\mathbf L')$ becomes $B(\mathbf L'-\mathbf K)$. The factor needed in (12) is now

$$B\bigl(-(\mathbf G-\mathbf K)-\mathbf L-\mathbf K\bigr)=B(-\mathbf G-\mathbf L), \tag{13}$$

which is the old one. Thus $|M|^2$ is unchanged, although a "normal" process may have become an "Umklapp" process. In a truncated basis this requires the cutoff to act on $|\mathbf k+\mathbf G'|$, so that both representatives use the same plane waves. For degenerate bands the invariant quantity is the sum of $|M|^2$ over the complete degenerate set. I use

$$C=\Bigl(\sum_{\text{3 valence}}\ \sum_{\text{4 conduction}}|VM|^2\Bigr)^{1/2}, \tag{14}$$

with the three highest valence bands at $\Gamma$ and the four lowest conduction bands at $\mathbf k_4$. It measures coupling strength without imposing energy conservation.

## 6. Silicon on a 12 × 12 × 12 mesh

The bands come from a local empirical pseudopotential with lattice constant $a=0.543$ nm. The form factors are $-0.21$, $0.04$ and $0.08$ Ry for squared reciprocal vectors 3, 8 and 11 in units of $(2\pi/a)^2$. They are multiplied by $\cos(\mathbf G'\cdot\boldsymbol\tau)$, where $\boldsymbol\tau=a(1,1,1)/8$ and the origin is at a bond centre. Plane waves are kept up to $|\mathbf k+\mathbf G'|^2\simeq20\,(2\pi/a)^2$. Spin-orbit coupling is omitted. The interaction is $v(Q)=e^2/(\varepsilon_0\varepsilon Q^2)$ with $\varepsilon=11.7$.

With $l_j=-6$ and no offset, the six lowest conduction points are at $0.833\,(2\pi/a)$ on the cubic axes. For a hole at $\Gamma$, cubic symmetry leaves three kinds of pair, of which the perpendicular kind is shown twice. Wavevectors are in $2\pi/a$, couplings in eV nm³, and $\Delta=E_1+E_2-E_3-E_4$ refers to the nearest conduction band.

- Same valley: $\mathbf k_4=(0,0,-0.333)$, $\mathbf G=(0,0,2)$, $\Delta=-0.565$ eV. $C=0.00181$, or $0.00077$ without $\mathbf G$.
- Opposite valleys: $\mathbf k_4=0$, $\mathbf G=0$, $\Delta=-1.757$ eV. $C=0.00131$.
- Perpendicular, $+z$ and $+y$: $\mathbf k_4=(1,-0.167,-0.167)$, $\mathbf G=(-1,1,1)$, $\Delta=0.466$ eV. $C=0.00213$, or $0.00141$ without $\mathbf G$.
- Perpendicular, $+z$ and $-y$: $\mathbf k_4=(0,-0.833,0.833)$, $\mathbf G=0$, $\Delta=0.466$ eV. $C=0.00213$.

The third case shows the arithmetic. The integer vectors of the valleys are $(5,5,0)$ and $(5,0,5)$, with sum $(10,5,5)$. The first component lies outside $-6,\dots,5$, so $g=(1,0,0)$ and $n_4=(-2,5,5)$. In the fourth case, $(5,5,0)+(-5,0,-5)=(0,5,-5)$ needs no folding. Equation (12) gives the two mirror-related pairs equal couplings, a tested equality that fails when $\mathbf G$ is dropped. This explains the discrepancy in Section 1.

With $l_j=0$ the labels change places. The same-valley sum $(10,10,0)$ then needs no shift. The opposite valley is represented by $(7,7,0)$, and $(5,5,0)+(7,7,0)=(12,12,0)$ folds to zero with $g=(1,1,0)$. Sorting valley processes by whether $\mathbf G$ vanishes would therefore sort them by the choice of cell.

**Active states.** The full mesh has $N_t=1728$ points and $5.16\times10^9$ ordered quadruples, against $8.92\times10^{12}$ brute-force candidates. Selection before folding makes the list manageable. Windows of 0.25 eV from each band edge contain 42 electron states and 31 valence states, without spin. They give

$$42\times42\times31=54684 \tag{15}$$

triples, each with one $\mathbf k_4$. A search over every mesh $\mathbf k_4$ examines $54684\times1728=9.45\times10^7$ candidates and returns the same counts. Of the triples, 41358, or 76 %, carry a nonzero $\mathbf G$ in this cell.

Energy conservation is then imposed as $|\Delta|<0.10$ eV over the eight lowest conduction bands. It leaves 7080 combinations of triple and final band, out of $8\times54684=437472$, or 1.6 %. None has both electrons at the six valley points and the hole at $\Gamma$, since the smallest $|\Delta|$ for those is 0.466 eV. Every surviving combination needs at least one carrier elsewhere in the windows. At the window edge the Boltzmann factor is $6.3\times10^{-5}$ at 300 K, so equal entries in the count can have very unequal weights in a rate.

## 7. From a count to a rate: discretization error

Write $F$ for the occupation factor $f_1f_2(1-f_3)(1-f_4)$. The golden rule per unit volume has a prefactor $1/V$, and $|M|^2=|VM|^2/V^2$. With $V=N_t\Omega$, where $\Omega$ is the primitive-cell volume, the direct contribution is, apart from spin and pair-counting factors,

$$R\propto\frac{2\pi}{\hbar\,\Omega^3}\,\frac1{N_t^3}\sum_{\mathbf k_1\mathbf k_2\mathbf k_3}\sum_{\text{bands}}|VM|^2F\,\delta(\Delta). \tag{16}$$

The factor $N_t^{-3}$ compensates the count (4), so a dense-mesh limit can exist. A window of half-width $w$ replaces $\delta(\Delta)$ by $1/(2w)$ inside it. Two conditions must hold together: $w$ must be small on the scale over which the rest of the summand varies, and the change of $\Delta$ between neighbouring mesh points must be small compared with $w$. Reducing $w$ at fixed $N$ eventually leaves isolated hits and a noisy sum.

The present mesh does not resolve thermal carriers. Its step along a primitive vector is 1.670 nm⁻¹, while the thermal wavevector $\sqrt{m_tk_BT}/\hbar$ is 0.250 nm⁻¹ for the computed transverse mass $m_t=0.185\,m_e$. Making the two equal needs $N\simeq12\times1.670/0.250\simeq80$, and convergence needs more. At $N=80$ the full list would have $(80^3)^3\simeq1.3\times10^{17}$ entries. At fixed windows each active set grows as $N^3$ on a dense mesh, so the active list still grows as $N^9$. Local refinement near the valleys is then attractive, but (3) applies only if the refined points belong to a common periodic mesh.

The position of the band edge has little effect on the energies of the initial electrons. The continuous minimum is at $0.8542\,(2\pi/a)$, which is $0.0209\times11.571=0.242$ nm⁻¹ from the mesh point. With the longitudinal mass $0.872\,m_e$, the parabolic energy $\hbar^2k^2/2m_l$ is 2.6 meV, in agreement with the computed difference of 2.55 meV. The mismatch $\Delta$ is more sensitive, because $\mathbf k_4$ moves as well. With the electrons at the continuous minima, the smallest $|\Delta|$ is 0.77 eV instead of 0.565 eV for the same valley, and 0.52 eV instead of 0.466 eV for perpendicular valleys.

## 8. The model beside real silicon

The estimates in this section use a temperature of 300 K and an electron density of $10^{18}$ cm⁻³. The model gap of 0.833 eV is well below the measured value of roughly 1.1 eV. Raising all conduction bands rigidly by 0.287 eV, to a chosen gap of 1.12 eV, adds 0.287 eV to every $\Delta$, because two conduction energies enter with a plus sign and one with a minus sign. The same-valley mismatch becomes $-0.278$ eV. For the perpendicular pair, the nearest band moves to $0.753$ eV, and any band that started at or below $-0.466$ eV stays at or below $-0.179$ eV. The band-edge processes remain outside the 0.10 eV window. Real silicon also has phonons, which relax (1). In the model with its unshifted gap of 0.833 eV, and with the phonon energy neglected, 84 of the 1728 mesh points have a conduction state within 0.10 eV of the required final energy. For band-edge carriers the number of available $\mathbf k_4$ thus rises from zero to as many as 84; the phonon matrix elements decide how much each contributes. With the gap raised to 1.12 eV, the 84 points become 72 and the count of 7080 falls to 1962. The count of 7080 is therefore no estimate of the Auger coefficient of a device.

The other omissions have these sizes:

- **Dielectric response.** Constant $\varepsilon$ overestimates screening at short distances. The Penn model, $\varepsilon(q)=1+(\varepsilon-1)/[1+\hbar^2q^2/(2m_eE_P)]^2$ with $E_P=\hbar\omega_p/\sqrt{\varepsilon-1}$ and $\omega_p$ the valence plasma frequency, gives $4.71$ at the valley wavevector 9.643 nm⁻¹. The $\mathbf L=0$ term of (12), which has that wavevector, vanishes by symmetry for a hole at $\Gamma$. The shortest remaining wavevector is $1.167\,(2\pi/a)=13.5$ nm⁻¹, where the model gives $\varepsilon=2.9$ and a single term would grow by a factor of 4.0. The computed perpendicular coupling also grows by a factor of about 4.0. With all else fixed, its square grows by a factor of about 16. The factor depends on the pair: the same-valley coupling grows by about 6.8 (square about 46) and the opposite-valley coupling by about 2.1 (square about 4.6). The dielectric response is the largest correction to coupling strength considered here.
- **Exchange.** Let $D$ be the direct amplitude and $X$ the one with 1 and 2 interchanged. Parallel spins give $|D-X|^2$; antiparallel spins give $|D|^2+|X|^2$. For the perpendicular pair, the band sums of $|D|^2$ and $|X|^2$ are equal by the mirror exchanging $y$ and $z$, and the interference is 0.227 of either. In units of either band sum, one parallel and one antiparallel spin arrangement together give $[2-2(0.227)]+2=3.55$ instead of 4, a reduction of 11 %. These numbers are for constant $\varepsilon$; with the Penn screening the interference is 0.60 and the reduction 30 %.
- **Carriers.** The ratio of density to effective density of states is 0.0385, so band-edge occupation is about 4 %. Free-electron screening is negligible at the valley wavevector. The Debye formula would change $1/q^2$ by 0.06 %, but it holds only for $q$ well below the thermal wavevector; the static response at this $q$ is more than a hundred times weaker. At 13.5 nm⁻¹, the shortest wavevector that contributes for a hole at $\Gamma$, the response of the model bands is about fifty times weaker than the Debye value and comes mostly from the four perpendicular valleys; it is still negligible.
- **Bands.** Raising the plane-wave cutoff from 20 to 25 $(2\pi/a)^2$ changes the gap by $-16$ meV. At a cutoff of 40 the gap is 10 meV below its value at 20, the mismatches $\Delta$ in Section 6 have moved by up to 22 meV, and the couplings $C$ by about 0.00001 eV nm³ at most. The count of 7080 becomes 6984 at a cutoff of 35, so its last digits have no physical meaning. At a cutoff of 40 the valley minimum of Section 7 is at $0.8537\,(2\pi/a)$, the mesh point lies 2.41 meV above it, $m_l=0.873\,m_e$, and the mismatches at the continuous minima are 0.76 and 0.51 eV. The exact curvature gives $m_t=0.184\,m_e$; the value 0.185 comes from a finite difference. The omitted spin-orbit splitting, roughly 0.044 eV, is $1.7\,k_BT$. It would redistribute holes among the three valence bands treated here as degenerate at $\Gamma$.

These corrections alter energies, weights and matrix elements. The wavevector list and its shifts depend only on the lattice and the mesh, and stay valid as long as (1) holds. Disorder, interfaces or phonons that supply momentum require a longer list. Most of the values quoted here are in the numerical output.

## Computed results

```
Small meshes: size, candidates, found, G=0, unordered
  (3, 3, 3) 531441 19683 6859 10206
  (2, 3, 4) 331776 13824 5016 7200
  (5, 3, 2) 810000 27000 9690 13950
12x12x12 mesh points: 1728
Brute-force candidates: 8.9161e+12
Ordered quadruples: 5159780352
Zero-shift quadruples: 1544804416, fraction 0.2994
Large-mesh zero-shift fraction 8/27: 0.2963
Test element, quadrature: 1.286313e-03-2.945124e-03j (model units)
Test element, G kept:     1.286313e-03-2.945124e-03j
Test element, G dropped:  9.966502e-04+3.507058e-03j
Si lattice constant: 0.543 nm; 2pi/a = 11.571 1/nm
Form factors V3, V8, V11 (Ry): -0.21 0.04 0.08
Mesh gap: 0.833 eV; static epsilon: 11.7
Carrier window: 0.25 eV; energy half-width: 0.1 eV
Active electron, hole states (no spin): 42, 31
Active triples: 54684; with G nonzero: 41358
Active search candidates: 94493952
Energy-allowed (triple, final band): 7080
Valley pairs, hole at Gamma; k4 and G in 2pi/a
 same: n4 = [-2, -2, 0], g = [1, 1, 0]
  k4 = [0.0, 0.0, -0.333], G = [0, 0, 2]
  E1+E2-E3-E4 = -0.565 eV; coupling kept 0.00181, dropped 0.00077 eV nm^3
 opposite: n4 = [0, 0, 0], g = [0, 0, 0]
  k4 = [0.0, 0.0, 0.0], G = [0, 0, 0]
  E1+E2-E3-E4 = -1.757 eV; coupling kept 0.00131, dropped 0.00131 eV nm^3
 perp A: n4 = [-2, 5, 5], g = [1, 0, 0]
  k4 = [1.0, -0.167, -0.167], G = [-1, 1, 1]
  E1+E2-E3-E4 = 0.466 eV; coupling kept 0.00213, dropped 0.00141 eV nm^3
 perp B: n4 = [0, 5, -5], g = [0, 0, 0]
  k4 = [0.0, -0.833, 0.833], G = [0, 0, 0]
  E1+E2-E3-E4 = 0.466 eV; coupling kept 0.00213, dropped 0.00213 eV nm^3
Valley minimum: 0.8542 (2pi/a); mesh error 2.55 meV
Masses m_l, m_t: 0.872, 0.185 m_e
T = 300 K; kT = 0.02585 eV; n = 1.0e+18 cm^-3
Mesh step: 1.670 1/nm; thermal k_t: 0.250 1/nm
Boltzmann factor at window edge: 6.31e-05
Nc = 2.60e+19 cm^-3; n/Nc = 0.0385
Momentum transfer: 9.643 1/nm; (kappa/q)^2 = 6.43e-04
Penn epsilon at this q: 4.71; perp A coupling ratio 4.03
Exchange interference / direct, perp A: 0.227
Mesh k4 open at target energy with phonon help: 84 of 1728
Rough measured gap 1.12 eV minus model: 0.287 eV
Gap change, cutoff 20 to 25 (2pi/a)^2: -16.2 meV
Rough spin-orbit splitting / kT: 1.70
```
